# Characteristic tunnelling energy of a heavily doped GaN contact: a numerical check

```python
# Result under test: the characteristic tunnelling energy of a depletion barrier,
#   E00 = (1/2) sqrt(4 pi N / (m eps))   (Hartree atomic units),
# N = ionized donor density, m = effective mass, eps = relative permittivity.
# An electron at the bulk band edge crosses a barrier of band bending Eb
# with the WKB exponential factor exp(-Eb/E00).
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq
from scipy.special import expit

HARTREE_EV = sc.physical_constants["Hartree energy in eV"][0]
BOHR_M = sc.physical_constants["Bohr radius"][0]
MEV = 1000.0 * HARTREE_EV              # meV per hartree
mass, eps = 0.2, 8.9
temperature = 300.0                    # kelvin
kT = sc.k * temperature / sc.e / HARTREE_EV
bending = 0.8 / HARTREE_EV             # chosen band bending, hartree


def density_au(n_cm3):
    return n_cm3 * (BOHR_M * 100.0) ** 3


def e00(n):
    return 0.5 * np.sqrt(4 * np.pi * n / (mass * eps))


def width(n, eb):
    return np.sqrt(eps * eb / (2 * np.pi * n))


def integrate_barrier(n, eb):
    """Integrate Poisson's equation and the WKB action up to V = eb."""
    def rhs(y, s):
        return [s[1], 4 * np.pi * n / eps,
                2 * np.sqrt(2 * mass * max(s[0], 0.0))]

    def top(y, s):
        return s[0] - eb
    top.terminal = True
    sol = solve_ivp(rhs, (0, 2000), [0.0, 0.0, 0.0], events=top,
                    max_step=2.0, rtol=1e-9, atol=1e-13)
    return sol.t_events[0][0], sol.y_events[0][0][2]


def transmission(n, eb, energy, metal_depth):
    """Solve the Schroedinger equation from the metal back to the bulk."""
    w = width(n, eb)
    k_metal = np.sqrt(2 * mass * (energy + metal_depth))
    k_bulk = np.sqrt(2 * mass * energy)

    def rhs(y, s):
        v = 2 * np.pi * n * y * y / eps
        return np.array([s[1], 2 * mass * (v - energy) * s[0]])
    sol = solve_ivp(rhs, (w, 0.0), np.array([1.0 + 0j, 1j * k_metal]),
                    method="DOP853", rtol=1e-10, atol=1e-12)
    psi, dpsi = sol.y[:, -1]
    incoming = 0.5 * (psi + dpsi / (1j * k_bulk))
    return k_metal / (k_bulk * abs(incoming) ** 2)


def electron_density(zeta):
    """Electron density for Fermi level zeta above the band edge."""
    s_max = np.sqrt(max(zeta, 0.0) + 40 * kT)
    integral = quad(lambda s: 2 * s * s * expit((zeta - s * s) / kT),
                    0, s_max, epsabs=0, epsrel=1e-10, limit=200)[0]
    return (2 * mass) ** 1.5 / (2 * np.pi ** 2) * integral


# Barrier width and WKB exponent from numerical integration
for n_cm3 in (1e18, 1e19):
    n = density_au(n_cm3)
    for eb_ev in (0.4, 0.8, 1.2):
        eb = eb_ev / HARTREE_EV
        w_num, s_num = integrate_barrier(n, eb)
        assert abs(w_num / width(n, eb) - 1) < 1e-6
        assert abs(s_num / (eb / e00(n)) - 1) < 1e-6

# Same energy from the SI formula
n_main = density_au(1e19)
e00_si = 0.5 * sc.hbar * sc.e * np.sqrt(
    1e25 / (mass * sc.m_e * eps * sc.epsilon_0)) / sc.e * 1000.0
assert abs(e00_si / (e00(n_main) * MEV) - 1) < 1e-6
assert abs(e00_si - 44.0) < 0.5

# E00 from the decay of the Schroedinger transmission with barrier height.
# WKB drops corrections of relative order E00/Eb in the prefactor, which
# change the logarithm of the ratio by well under one percent.
probe_energy = 0.001 / HARTREE_EV
metal_depth = 5.0 / HARTREE_EV
k_m = np.sqrt(2 * mass * (probe_energy + metal_depth))
heights = np.array([0.8, 1.2]) / HARTREE_EV
trans = np.array([transmission(n_main, eb, probe_energy, metal_depth)
                  for eb in heights])
kappa = np.sqrt(2 * mass * (heights - probe_energy))
reduced = trans / (kappa * k_m / (kappa ** 2 + k_m ** 2))
e00_wave = (heights[1] - heights[0]) / np.log(reduced[0] / reduced[1])
assert abs(e00_wave / e00(n_main) - 1) < 0.01

print(f"effective mass: {mass} electron masses")
print(f"relative permittivity: {eps}")
print(f"chosen band bending: {bending * MEV:.1f} meV")
print(f"temperature: {temperature:.0f} K")
print(f"thermal energy kT: {kT * MEV:.2f} meV")
print(f"E00 from Schroedinger transmissions, 1e19 cm^-3: "
      f"{e00_wave * MEV:.2f} meV")
print(f"barrier heights used for it: {heights[0] * MEV:.0f} and "
      f"{heights[1] * MEV:.0f} meV")
print(f"transmissions at these heights: {trans[0]:.3e} and {trans[1]:.3e}")
print(f"electron energy above band edge in it: {probe_energy * MEV:.1f} meV")
print(f"metal band bottom below band edge in it: {metal_depth * MEV:.0f} meV")

weights = {}
for n_cm3 in (1e19, 1e18):
    n = density_au(n_cm3)
    zeta = brentq(lambda z: electron_density(z) / n - 1, -10 * kT, 10 * kT,
                  xtol=1e-13)
    closed = -2 * (mass * kT / (2 * np.pi)) ** 1.5 * float(
        mp.re(mp.polylog(1.5, -mp.exp(zeta / kT))))
    assert abs(closed / n - 1) < 1e-6
    w_num, s_num = integrate_barrier(n, bending)
    f_edge = expit(zeta / kT)
    f_top = expit((zeta - bending) / kT)
    tunnel = f_edge * np.exp(-s_num)
    weights[n_cm3] = (tunnel, f_top)
    print(f"--- donor density {n_cm3:.0e} cm^-3 ---")
    print(f"donor density: {n:.5e} bohr^-3")
    print(f"4 pi N/(m eps): {4 * np.pi * n / (mass * eps):.5e} hartree^2")
    print(f"E00: {e00(n):.5e} hartree = {e00(n) * MEV:.2f} meV")
    print(f"E00/kT: {e00(n) / kT:.3f}")
    print(f"barrier width W: {w_num:.1f} bohr")
    print(f"WKB exponent Eb/E00: {s_num:.2f}")
    print(f"WKB factor exp(-Eb/E00): {np.exp(-s_num):.2e}")
    print(f"Fermi level above band edge: {zeta * MEV:.1f} meV")
    print(f"occupation at band edge: {f_edge:.3f}")
    print(f"weight of tunnelling at band edge: {tunnel:.2e}")
    print(f"weight at barrier top: {f_top:.2e}")

# The path with the larger exponential weight changes with doping
assert weights[1e19][0] > weights[1e19][1]
assert weights[1e18][0] < weights[1e18][1]

print("no test failed")
```

Printed output:

```
effective mass: 0.2 electron masses
relative permittivity: 8.9
chosen band bending: 800.0 meV
temperature: 300 K
thermal energy kT: 25.85 meV
E00 from Schroedinger transmissions, 1e19 cm^-3: 44.06 meV
barrier heights used for it: 800 and 1200 meV
transmissions at these heights: 1.126e-08 and 1.473e-12
electron energy above band edge in it: 1.0 meV
metal band bottom below band edge in it: 5000 meV
--- donor density 1e+19 cm^-3 ---
donor density: 1.48185e-06 bohr^-3
4 pi N/(m eps): 1.04615e-05 hartree^2
E00: 1.61721e-03 hartree = 44.01 meV
E00/kT: 1.702
barrier width W: 167.6 bohr
WKB exponent Eb/E00: 18.18
WKB factor exp(-Eb/E00): 1.27e-08
Fermi level above band edge: 77.1 meV
occupation at band edge: 0.952
weight of tunnelling at band edge: 1.21e-08
weight at barrier top: 7.18e-13
--- donor density 1e+18 cm^-3 ---
donor density: 1.48185e-07 bohr^-3
4 pi N/(m eps): 1.04615e-06 hartree^2
E00: 5.11407e-04 hartree = 13.92 meV
E00/kT: 0.538
barrier width W: 530.1 bohr
WKB exponent Eb/E00: 57.49
WKB factor exp(-Eb/E00): 1.08e-25
Fermi level above band edge: -16.9 meV
occupation at band edge: 0.343
weight of tunnelling at band edge: 3.70e-26
weight at barrier top: 1.89e-14
no test failed
```
